# Second-Order Froehlich Polaron Dispersion Near the Phonon-Emission Threshold

**Setting.** An electron with a parabolic band of mass \(m\) moves in a polar crystal at zero temperature. It couples to one branch of optical phonons of fixed energy \(\hbar\omega\):

\[
H=\frac{\hat{\mathbf p}^2}{2m}+\hbar\omega\sum_{\mathbf k}a_{\mathbf k}^\dagger a_{\mathbf k}
+\sum_{\mathbf k}\left(V_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}a_{\mathbf k}+\text{h.c.}\right),
\]
\[
|V_{\mathbf k}|^2=\frac{e^2\hbar\omega}{2\varepsilon_0\Omega k^2}\,\kappa,\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\]

Here \(\Omega\) is the crystal volume, and \(\varepsilon_\infty,\varepsilon_s\) are the high-frequency and static dielectric constants. Phonon wave vectors have no upper cutoff. The total momentum \(\mathbf p\) is conserved. The unperturbed state has no phonons, and \(q=p/\sqrt{2m\hbar\omega}\) lies between 0 and 1.

## (a) Dimensionless coupling

**Question.** Take \(\hbar\omega\) as the unit of energy and \(k_0=\sqrt{2m\hbar\omega}/\hbar\) as the unit of wave number. Reduce the sum over phonons to a double integral with a single coupling constant.

**Answer.** Let \(\mu\) be the cosine of the angle between \(\mathbf k\) and \(\mathbf p\). For a function \(f(k,\mu)\),

\[
\sum_{\mathbf k}|V_{\mathbf k}|^2f
=\frac{\Omega}{(2\pi)^3}\,2\pi\int k^2dk\,d\mu\,|V_{\mathbf k}|^2f
=\frac{e^2\hbar\omega\kappa}{8\pi^2\varepsilon_0}\int dk\,d\mu\,f .
\]

The factor \(k^2\) of the volume element has cancelled the \(1/k^2\) of the coupling. Measuring \(k\) in units of \(k_0\) gives a factor \(k_0\), and measuring \(|V_{\mathbf k}|^2\) in units of \((\hbar\omega)^2\) gives the prefactor \(e^2\kappa k_0/(8\pi^2\varepsilon_0\hbar\omega)\). Since \(k_0/\hbar\omega=(2/\hbar)\sqrt{m/2\hbar\omega}\), this prefactor is \(\alpha/\pi\), with

\[
\alpha=\frac{e^2\kappa}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}},\qquad
\sum_{\mathbf k}|V_{\mathbf k}|^2f\;\to\;\frac{\alpha}{\pi}\int_0^\infty\!dk\int_{-1}^{1}\!d\mu\,f .
\]

From here on all quantities are dimensionless, and the bare energy is \(q^2\).

## (b) The second-order energy

**Question.** Find the second-order energy for \(q<1\), keeping a general phonon gap \(\lambda>q^2\) in the integral for later use. Deduce the polaron mass at small momentum.

**Answer.** The first-order energy vanishes, because each interaction term changes the phonon number by one. Emission of a phonon leaves the electron with momentum \(\mathbf q-\mathbf k\). The intermediate state lies above the initial one by

\[
D_{\mathbf k}=1+(\mathbf q-\mathbf k)^2-q^2=1+k^2-2kq\mu=(k-q\mu)^2+1-q^2\mu^2\ \ge\ 1-q^2 .
\]

It is positive for \(q<1\), so nondegenerate perturbation theory can be set up. It first reaches zero at \(q=\mu=k=1\), where the electron gives its whole kinetic energy and momentum to the phonon and is left at rest. This is the emission threshold, \(p^2/2m=\hbar\omega\).

Replace the 1 in \(D_{\mathbf k}\) by \(\lambda\) and define

\[
F(q,\lambda)=-\frac{\alpha}{\pi}I,\qquad
I=\int_{-1}^1d\mu\int_0^\infty\frac{dk}{\lambda+k^2-2kq\mu}.
\]

Changing the sign of both \(\mu\) and \(k\) leaves the integrand unchanged and maps the range \(k>0\) to \(k<0\). Hence \(I\) is half the integral over all real \(k\). Completing the square and using \(\int_{-\infty}^{\infty}du/(u^2+b^2)=\pi/b\),

\[
I=\frac12\int_{-1}^1d\mu\int_{-\infty}^{\infty}\frac{dk}{(k-q\mu)^2+\lambda-q^2\mu^2}
=\frac{\pi}{2}\int_{-1}^1\frac{d\mu}{\sqrt{\lambda-q^2\mu^2}}
=\frac{\pi}{q}\arcsin\frac{q}{\sqrt\lambda}.
\]

Therefore

\[
F(q,\lambda)=-\frac{\alpha}{q}\arcsin\frac{q}{\sqrt\lambda}.
\]

Setting \(\lambda=1\) gives the second-order shift \(E_2=-\alpha\arcsin(q)/q\). In ordinary units,

\[
E(p)=\frac{p^2}{2m}-\alpha\hbar\omega\,\frac{\sqrt{2m\hbar\omega}}{p}\,
\arcsin\frac{p}{\sqrt{2m\hbar\omega}} .
\]

At \(q=0.8\), direct double integration and the formula both give a shift of \(-1.159119\,\alpha\).

For small \(q\), \(\arcsin q=q+q^3/6+\dots\), so

\[
E=-\alpha+q^2\left(1-\frac{\alpha}{6}\right)+O(\alpha q^4),\qquad
\frac{m^*}{m}=\frac{1}{1-\alpha/6}.
\]

The shift lowers the energy and the mass grows, because the electron carries a lattice polarization with it. The mass formula is reliable to first order in \(\alpha\).

## (c) Slope and phonon weight at threshold

**Question.** Find the energy, the slope and the phonon weight of the first-order state as \(q\to1\) from below. Locate the turning point of the second-order curve for small \(\alpha\), and explain why the energy and its slope behave differently.

**Answer.** Write \(s=\sqrt{1-q^2}\). Differentiating the product \(q^{-1}\arcsin q\),

\[
\frac{dE}{dq}=2q-\alpha\left[\frac{1}{qs}-\frac{\arcsin q}{q^2}\right]\ \longrightarrow\ -\frac{\alpha}{s}\to-\infty .
\]

The energy itself stays finite. From \(\arcsin q=\pi/2-\arcsin s\), the shift near threshold is \(-\pi\alpha/2+\alpha s+O(\alpha s^2)\): a square-root cusp with the limit \(E\to1-\pi\alpha/2\).

The phonon weight of the first-order state, relative to its phonon-free part, is \(N=\sum|V_{\mathbf k}|^2/D_{\mathbf k}^2\). Since \(F=-\sum|V_{\mathbf k}|^2/D_{\mathbf k}\) and \(\partial D_{\mathbf k}/\partial\lambda=1\), this is a derivative of the known result:

\[
N=\left.\frac{\partial F}{\partial\lambda}\right|_{\lambda=1}
=\left.\frac{\alpha}{2\lambda\sqrt{\lambda-q^2}}\right|_{\lambda=1}=\frac{\alpha}{2s}.
\]

A small correction to the state requires \(N\ll1\), which fails near threshold at any fixed \(\alpha\).

The slope vanishes when the bracket equals \(2q/\alpha\). Near \(q=1\) this reads \(1/s-\pi/2\simeq2/\alpha\), so \(s\simeq\alpha/2\) to leading order. There \(1-q^2\simeq\alpha^2/4\) and \(N\simeq1\). The curve bends over where the "small" admixture has become as large as the original state.

The cause is the phase space of slow recoiling electrons. With \(\mathbf P=\mathbf q-\mathbf k\), the denominator is \(D=P^2+s^2\), and the volume element contains \(P^2dP\). The energy involves \(\int P^2dP/(P^2+s^2)\), which stays finite at small \(P\) as \(s\to0\). The weight involves \(\int P^2dP/(P^2+s^2)^2=\pi/(4s)\), which diverges. Differentiating the energy also raises the power of the denominator, so the slope diverges in the same way.

## (d) Does the next order confirm the turning point?

**Question.** Find the leading behaviour of the fourth-order energy as \(s\to0\). Decide where the slope ceases to be given by the second-order result.

**Answer.** Let \(x=E-q^2\). Eliminating the states with phonons from the eigenvalue equation gives an equation in which every intermediate state contributes \(1/(E-E_n)\), that is, \(-1/(D-x)\). Through two emissions and two absorptions,

\[
x=-\sum_{\mathbf k}\frac{|V_{\mathbf k}|^2}{D_{\mathbf k}-x}-R-C+O(\alpha^3).
\]

The last two terms have three intermediate states, hence the minus signs. After \(\mathbf k\) and then \(\mathbf k'\) are emitted, either \(\mathbf k'\) is absorbed first (\(R\), nested) or \(\mathbf k\) is (\(C\), crossed):

\[
R=\sum_{\mathbf k,\mathbf k'}\frac{|V_{\mathbf k}|^2|V_{\mathbf k'}|^2}{D_{\mathbf k}^2D_{\mathbf k\mathbf k'}},\qquad
C=\sum_{\mathbf k,\mathbf k'}\frac{|V_{\mathbf k}|^2|V_{\mathbf k'}|^2}{D_{\mathbf k}D_{\mathbf k\mathbf k'}D_{\mathbf k'}},
\]

with \(D_{\mathbf k\mathbf k'}=2+(\mathbf q-\mathbf k-\mathbf k')^2-q^2\). Expanding the first sum in \(x\) and inserting \(x=E_2\) produces \(-E_2N=|E_2|N\), so

\[
E_4=|E_2|N-R-C .
\]

*Crossed term.* For \(q<1\), \(D_{\mathbf k\mathbf k'}\ge2-q^2\ge1\). Hence \(0\le C\le\left(\sum|V_{\mathbf k}|^2/D_{\mathbf k}\right)^2=E_2^2\), which is bounded.

*Nested term.* With \(\mathbf P=\mathbf q-\mathbf k\),

\[
D_{\mathbf k\mathbf k'}=\lambda_P+k'^2-2\mathbf P\cdot\mathbf k',\qquad \lambda_P=1+s^2+P^2 .
\]

The sum over \(\mathbf k'\) is the integral of part (b) again:

\[
\sum_{\mathbf k'}\frac{|V_{\mathbf k'}|^2}{D_{\mathbf k\mathbf k'}}
=\frac{\alpha}{P}\arcsin\frac{P}{\sqrt{\lambda_P}}
=\alpha+O\big(\alpha(P^2+s^2)\big).
\]

The correction cancels one power of \(D_{\mathbf k}=P^2+s^2\) and leaves a bounded sum. Thus \(R=\alpha N+O(\alpha^2)\): the electron left nearly at rest is itself lowered by \(\alpha\).

*Result.* Since \(|E_2|\to\pi\alpha/2\),

\[
E_4\simeq\alpha N\left(\frac{\pi}{2}-1\right)=\frac{c\,\alpha^2}{s},\qquad
c=\frac12\left(\frac{\pi}{2}-1\right)\approx0.2854 .
\]

The fourth-order energy diverges at threshold. Numerical integration of \(s(|E_2|N-R)/\alpha^2\) gives 0.2799, 0.2835 and 0.2848 at \(s=0.03\), 0.01 and 0.003, approaching \(c\). At \(q=0\), by contrast, the complete fourth-order term is only \(-0.0159\,\alpha^2\).

*Slope.* From \(ds/dq=-q/s\), the singular term contributes \(c\alpha^2q/s^3\). Differentiating \(C\) adds at most one further power of \(1/D_{\mathbf k}\), which gives \(O(\alpha^2/s)\) and is less singular. Numerically, \(s^3\) times the slope of \((|E_2|N-R)/\alpha^2\) is 0.2853 at \(s=0.02\). The ratio to the second-order slope correction is

\[
\frac{c\alpha^2/s^3}{\alpha/s}=\frac{c\alpha}{s^2},
\]

which reaches one at \(1-q^2\simeq c\alpha\). For small \(\alpha\) this lies much farther from threshold than the turning point, at \(1-q^2\simeq\alpha^2/4\). The predicted maximum and the negative velocity beyond it therefore lie where successive terms for the slope no longer decrease. The series gives no support for them, and the resummation of part (e) does not show them.

The second-order energy is more robust than its slope, although the energy series fails too. Near threshold the approximation of part (e) gives \(x\simeq-\alpha(\pi/2-r)\) with \(r^2\simeq s^2+2c\alpha\). Expanding \(r\) in powers of \(\alpha\) returns the term \(c\alpha^2/s\) and then a sixth-order term \(-c^2\alpha^3/(2s^3)\). At \(s=\alpha/2\) these are \(2c\alpha=0.57\alpha\) and \(-4c^2\approx-0.33\), so the later term is not small. Without the expansion, however, the error of the second-order energy, as estimated by this approximation and up to bounded terms of order \(\alpha^2\), is \(\alpha(r-s)\), at most about \(\alpha\sqrt{2c\alpha}\), which for small \(\alpha\) is small compared with the shift \(\pi\alpha/2\). The two limits must also be kept apart: at fixed \(q<1\), the second-order slope becomes accurate as \(\alpha\to0\); at fixed \(\alpha\), it fails as \(q\to1\).

## (e) The cause, and a partial repair

**Question.** Identify the energy that the expansion misplaces. Correct it in the one-phonon denominator and find the slope at \(q=1\).

**Answer.** A polaron at rest together with a distant free phonon of momentum \(\mathbf q\) has energy \(E(0)+1\), which is \(1-\alpha\) to lowest order. This is the edge for emission. The fixed denominators of the series instead compare the bare electron energy \(q^2\) with the bare edge 1, although both levels shift, by different amounts.

The improved Wigner-Brillouin approximation uses the denominator \((1-\alpha)+(\mathbf q-\mathbf k)^2-E\). This has the form treated in part (b), with \(\lambda=1-\alpha-x\), so

\[
x=F(q,\,1-\alpha-x),\qquad E=q^2+x .
\]

At \(q\to0\) it returns \(x=-\alpha\), \(\lambda=1\). Expanding for small \(\alpha\) at fixed \(q<1\), \(\lambda-1\simeq\alpha(\arcsin q/q-1)\) and

\[
x\simeq E_2+N(\lambda-1)\ \to\ E_2+\frac{c\alpha^2}{s}\qquad(q\to1),
\]

so the leading singularity of part (d) is reproduced.

At \(q=1\), inserting \(x=-\alpha\) makes \(x-F=\alpha(\pi/2-1)>0\). Since \(x-F\) increases with \(x\), the root lies below \(-\alpha\), and \(\lambda>1\). With \(r=\sqrt{\lambda-q^2}\), implicit differentiation gives \(x'=F_q-F_\lambda x'\), hence

\[
\frac{dE}{dq}=2q+\frac{F_q}{1+F_\lambda},\quad
F_q=-\alpha\left[\frac1{qr}-\frac{\arcsin(q/\sqrt\lambda)}{q^2}\right],\quad
F_\lambda=\frac{\alpha}{2\lambda r}.
\]

Because \(r>0\) at \(q=1\), the slope is finite. For small \(\alpha\), \(r^2=-\alpha-x\simeq2c\alpha\), so

\[
\left.\frac{dE}{dq}\right|_{q=1}\simeq2-\frac{\alpha}{r}\simeq2-\sqrt{\frac{\alpha}{2c}} .
\]

Within this approximation the correction goes as \(\sqrt\alpha\), which no expansion in integer powers of \(\alpha\) can supply. The formula is the leading term only: at \(\alpha=0.07\) it gives 1.65, against 1.73 from the full equation. The threshold has been moved, not removed. The curve meets the edge \(E=1-\alpha\) where \(r=0\), that is at \(q^2=1-\alpha+\pi\alpha/2q\), or \(q\simeq1+c\alpha\). There \(F_q/(1+F_\lambda)\to-2q\), so the slope falls to zero: the curve flattens onto the edge instead of turning down. The approximation still omits, among other things, the crossed processes and the momentum dependence of the recoiling electron's shift.

## (f) A conduction electron with GaAs-like parameters

**Question.** Use the rough values \(m=0.067\,m_e\), \(\hbar\omega=36\) meV, \(\varepsilon_\infty=10.9\), \(\varepsilon_s=12.9\). Compare the two theories near threshold and estimate the size of effects that the model neglects.

**Answer.** Here \(\kappa=1/10.9-1/12.9=0.01422\). With the Rydberg energy \(13.606\) eV, the definition of \(\alpha\) becomes

\[
\alpha=\kappa\sqrt{\frac{13\,606\ \text{meV}\times0.067}{36\ \text{meV}}}=0.01422\times5.03=0.0716 .
\]

The rest shift is \(-0.0716\times36=-2.58\) meV, and \(m^*/m=1.012\). The threshold wave number is \(k_0=0.2516\ \text{nm}^{-1}\), where the bare velocity is \(v_0=4.35\times10^7\) cm/s. Since \(v_0\) corresponds to a slope of 2, the velocity is \(v=(v_0/2)\,dE/dq\).

At \(q=0.99\), \(s=0.1411\) and \(\arcsin q=1.4293\). The bracket in the slope is \(7.160-1.458=5.702\), so \(dE/dq=1.98-0.0716\times5.702=1.572\) and \(v=3.42\times10^7\) cm/s. Energies \(E\) below are in meV and velocities \(v\) in \(10^7\) cm/s; RS is the second-order theory and IWB the approximation of part (e).

| \(q\) | \(E\), RS | \(v\), RS | \(E\), IWB | \(v\), IWB |
|---|---|---|---|---|
| 0.5 | 6.30 | 2.14 | 6.31 | 2.14 |
| 0.9 | 25.95 | 3.73 | 26.00 | 3.76 |
| 0.99 | 31.56 | 3.42 | 31.75 | 3.86 |
| 0.999 | 31.99 | 1.10 | 32.32 | 3.78 |
| 0.9999 | 31.98 | −6.41 | 32.38 | 3.77 |

At \(q=1\) the energies are 31.95 meV (RS) and 32.39 meV (IWB), a difference of 0.43 meV, while the RS velocity diverges and the IWB velocity is \(3.77\times10^7\) cm/s. The RS turning point is at \(q=0.99942\), only 0.042 meV below threshold in kinetic energy, with \(N=1.05\). The slope criterion gives \(1-q^2=c\alpha=0.0204\), or 0.74 meV below threshold. There the ratio of fourth- to second-order slopes, without the crossed term, is 1.22, and 1.12 with it, so the estimate has the right size. The IWB curve meets the edge, 33.42 meV, at \(q=1.019\), where its velocity vanishes. The IWB columns are not accurate to the digits shown: the terms of order \(\alpha^2\) that IWB omits, \(\alpha N-R-C\), amount to \(-0.007\), \(-0.035\), \(-0.07\) and \(-0.10\) meV at \(q=0.5\), 0.9, 0.99 and 0.9999. At \(q=0.9\) the complete fourth-order energy, 25.97 meV, is closer to RS than to IWB, and the difference of 0.43 meV at \(q=1\) is uncertain by up to about 0.1 meV.

In a real crystal the band is not parabolic. With the rough model \(\epsilon(1+a\epsilon)=p^2/2m\), \(a=(1-m/m_e)^2/E_g\) and a gap \(E_g=1.5\) eV, the kinetic energy at \(k_0\) falls by 0.72 meV and the threshold wave number rises by 1.0%. This is as large as the failure region itself, so the tabulated energies near threshold are model values, not predictions at that precision. A rough phonon lifetime of 7 ps gives a width of 0.094 meV, larger than the distance from the turning point to threshold. Thermal phonon absorption at \(q=1\) adds a golden-rule width \(2\alpha n\,\text{arcsinh}(1)\,\hbar\omega\), where \(n\) is the phonon occupation: 0.020 meV at 77 K, but 1.5 meV at 300 K, wider than the whole failure region. Cutting off phonon wave vectors at \(2\pi/a_0=11.1\ \text{nm}^{-1}\), for lattice constant \(a_0=0.565\) nm, raises the RS energy at \(q=1\) by 0.037 meV; doubling the cutoff halves this to 0.019 meV. At an electron density of \(10^{15}\ \text{cm}^{-3}\) the plasmon energy is 1.3 meV. It is screened by \(\varepsilon_s\), because it lies far below the phonon energy. Even this density is too high for the details near threshold: a 36 meV electron can emit plasmons and excite other carriers, and a zero-temperature random-phase estimate gives it a width of about 1.3 meV, wider than the failure region. This is a rough figure: the gas is dilute (\(r_s\approx6\)), where the random-phase approximation is poor, and the density is below the Mott density of about \(2\times10^{16}\ \text{cm}^{-3}\), so electrons from donors would freeze out at low temperature. The same estimate falls slowly with density, to 0.5 meV at \(10^{14}\) and 0.2 meV at \(10^{13}\ \text{cm}^{-3}\). Where the carriers are free, the single-electron model needs a much lower density near threshold.

## Table of computed values

```
TESTS (dimensionless, per power of alpha)
shift at q=0.8: integral -1.159119, formula -1.159119
s*(slope of 2nd-order shift), s=0.02: -0.9692 (limit -1)
s*(slope of 2nd-order shift), s=0.005: -0.9922 (limit -1)
s*(4th order without crossed sum), s=0.03: 0.2799
s*(4th order without crossed sum), s=0.01: 0.2835
s*(4th order without crossed sum), s=0.003: 0.2848
limit c = (pi/2-1)/2: 0.2854
s^3*(4th-order slope), s=0.02: 0.2853
complete 4th-order coefficient at q=0: -0.01592
two-mode 4th order: diagonalized 0.14507, formula 0.14507
INPUTS (rough GaAs-like values)
mass 0.067 m_e, phonon 36.0 meV
dielectric constants: high-frequency 10.9, static 12.9
band gap 1.5 eV, lattice constant 0.565 nm
phonon lifetime 7.0 ps, electron density 1e+15 cm^-3
RESULTS
alpha: 0.0716
threshold wave number k0: 0.2516 nm^-1
bare velocity at threshold: 4.347e+07 cm/s
shift at rest: -2.577 meV
polaron mass ratio m*/m: 1.0121
q | E_RS meV | v_RS cm/s | E_IWB meV | v_IWB cm/s
0.5 | 6.302 | 2.140e+07 | 6.307 | 2.142e+07
0.9 | 25.954 | 3.731e+07 | 26.001 | 3.756e+07
0.99 | 31.564 | 3.417e+07 | 31.753 | 3.861e+07
0.999 | 31.992 | 1.098e+07 | 32.323 | 3.782e+07
0.9999 | 31.981 | -6.414e+07 | 32.380 | 3.769e+07
0.99999 | 31.963 | -3.020e+08 | 32.385 | 3.768e+07
E_RS at q=1: 31.953 meV
emission edge, phonon + shifted rest energy: 33.423 meV
E_IWB at q=1: 32.386 meV
v_IWB at q=1: 3.768e+07 cm/s
RS turning point: q = 0.999423, s = 0.03396, alpha/2 = 0.03579
phonon weight N at turning point: 1.054
turning point below threshold (kinetic): 0.0415 meV
failure estimate 1-q^2 = c*alpha: 0.02043, q = 0.98973
failure region below threshold (kinetic): 0.735 meV
4th/2nd-order slope size there, no crossed sum: 1.22
NEGLECTED EFFECTS
nonparabolic kinetic-energy change at k0: -0.722 meV
nonparabolic rise of threshold wave number: 1.04 %
77 K: phonon number 0.0044, absorption width at q=1 0.020 meV
300 K: phonon number 0.3306, absorption width at q=1 1.501 meV
phonon lifetime width: 0.094 meV
cutoff 2pi/a: 11.12 nm^-1; energy rise at q=1: 0.0371 meV
same with doubled cutoff: 0.0186 meV
plasmon energy: 1.37 meV
```
